**Creep collapse of a solder bar under constant tensile force**

An incompressible bar that creeps at the true strain rate $A\sigma^n$ has the section $a=a_0(1-nr_0t)^{1/n}$, which vanishes at Hoff's time $t_H=1/(nr_0)$. Here $\sigma$ is the true stress, $a_0$ the initial section, $n>0$ the Norton exponent, $A$ the creep coefficient and $r_0$ the initial creep rate. The program integrates the length equation and asserts agreement with the area law for $n=0.5$, 1, 3 and 6, and it compares the collapse time with a direct integral over strain. It also asserts the strain-rate history, the exponential thinning at constant true stress, the time to a finite strain, the collapse of a bar with a thin section and the first-order elastic correction. For rough tin-silver-copper values at 373 K and 10 MPa, the output gives $t_H=46.3$ h. A part 2% thinner in diameter lowers the life to 36.3 h, and 5 K of warming lowers it to 36.2 h. Elasticity, surface tension and self-weight each change it by less than 0.2%.

## Verification by program

```python
"""Creep collapse of an incompressible bar under constant tensile force.

Result under test: with Norton creep, true strain rate = A*stress**n (n > 0),
the section obeys area = area0*(1 - n*r0*t)**(1/n) and vanishes at Hoff's
time 1/(n*r0), where r0 = A*(force/area0)**n is the initial creep rate.
Units inside the program: N, mm, MPa, s, K. True strain u = ln(length/length0),
so at constant force and volume the true stress is stress0*exp(u).
Material values are rough ones for tin-silver-copper solder.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp

HOUR = constants.hour
n_solder = 6.0
coefficient = 1.0e-12          # MPa^-n s^-1
stress0 = 10.0                 # MPa
diameter0 = 1.0                # mm
length0 = 10.0                 # mm
temperature = 373.0            # K
area0 = np.pi * diameter0**2 / 4
volume = area0 * length0
force0 = stress0 * area0
rate0 = coefficient * stress0**n_solder
hoff_time = 1 / (n_solder * rate0)


def norton(stress, n=n_solder, a=coefficient):
    return a * stress**n


def simulate_length(law, force_of_area, times):
    """Integrate dL/dt = L*law(force/area) with area = volume/L."""
    def speed(t, y):
        area = volume / y[0]
        return [y[0] * law(force_of_area(area) / area)]
    run = solve_ivp(speed, (0, times[-1]), [length0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-11)
    assert run.success
    return run.y[0]


def time_between(law, u_start, u_end):
    """Time for the true strain to go from u_start to u_end."""
    return quad(lambda u: 1 / law(stress0 * np.exp(u)), u_start, u_end,
                epsabs=0, epsrel=1e-10, limit=300)[0]


# Area law and collapse time, for several exponents at equal initial rate
fractions = np.array([0.1, 0.5, 0.9, 0.99, 0.999])
for n in (0.5, 1.0, 3.0, 6.0):
    a_n = rate0 / stress0**n

    def law_n(stress, n=n, a_n=a_n):
        return norton(stress, n, a_n)

    t_end = 1 / (n * rate0)
    lengths = simulate_length(law_n, lambda area: force0, fractions * t_end)
    predicted = (1 - n * rate0 * fractions * t_end)**(1 / n)
    assert np.allclose(volume / lengths / area0, predicted, rtol=1e-5)
    # the cut at strain 24/n leaves out a fraction exp(-24) of the life
    assert abs(time_between(law_n, 0, 24 / n) / t_end - 1) < 1e-7

# Solder bar: history, with strain rate taken from the simulated stress
lengths = simulate_length(norton, lambda area: force0, fractions * hoff_time)
areas = volume / lengths
stresses = force0 / areas
rates = norton(stresses)
assert np.allclose(rates, rate0 / (1 - fractions), rtol=1e-4)

# Constant true stress: the force follows the section, and no collapse occurs
times_cs = np.array([0.5, 1.0, 3.0]) * hoff_time
lengths_cs = simulate_length(norton, lambda area: stress0 * area, times_cs)
areas_cs = volume / lengths_cs / area0
assert np.allclose(areas_cs, np.exp(-rate0 * times_cs), rtol=1e-7)

# Time to reach a finite fracture strain
strain_cut = 24 / n_solder
fracture_strain = 0.3
time_fracture = time_between(norton, 0, fracture_strain)
assert np.isclose(time_fracture / hoff_time,
                  1 - np.exp(-n_solder * fracture_strain), rtol=1e-8)

# Two sections in series: the strain of the thin one is the running variable
thinning = 0.02
area_ratio = (1 - thinning)**2


def series_bar(u_thin, y):
    rate_thin = norton(force0 / (area_ratio * area0) * np.exp(u_thin))
    rate_body = norton(force0 / area0 * np.exp(y[1]))
    return [1 / (rate_thin * hoff_time), rate_body / rate_thin]


series = solve_ivp(series_bar, (0, strain_cut), [0.0, 0.0],
                   method="DOP853", rtol=1e-10, atol=1e-12)
life_thin = series.y[0, -1] * hoff_time
body_stretch = np.exp(series.y[1, -1])
assert np.isclose(life_thin / hoff_time, area_ratio**n_solder, rtol=1e-7)
assert np.isclose(body_stretch,
                  (1 - area_ratio**n_solder)**(-1 / n_solder), rtol=1e-6)

# Other neglected effects, each as a new lifetime of the same bar
activation = 0.6               # eV
warmer = 5.0                   # K
k_ev = constants.k / constants.e
speedup = np.exp(activation / k_ev
                 * (1 / temperature - 1 / (temperature + warmer)))
life_warm = time_between(lambda s: speedup * norton(s), 0, strain_cut)

overload = 0.10
life_load = time_between(lambda s: norton(s * (1 + overload)), 0, strain_cut)

primary_strain = 0.01
life_primary = time_between(norton, primary_strain, strain_cut)

alpha = 0.02                   # 1/MPa, onset of power-law breakdown


def sinh_law(stress):
    return rate0 * (np.sinh(alpha * stress)
                    / np.sinh(alpha * stress0))**n_solder


life_sinh = time_between(sinh_law, 0, strain_cut)
assert life_sinh < hoff_time

# Elastic strain stress/E added to creep: du = rate*dt + d(stress)/E
young = 40.0e3                 # MPa
u_elastic = 0.0
for _ in range(20):
    u_elastic = stress0 / young * np.exp(u_elastic)
life_elastic = quad(
    lambda u: (1 - stress0 * np.exp(u) / young)
    / norton(stress0 * np.exp(u)),
    u_elastic, strain_cut, epsabs=0, epsrel=1e-11, limit=300)[0]
first_order = stress0 / young * (n_solder + n_solder / (n_solder - 1))
# second-order terms are of relative size n*stress0/E, about 0.002
assert np.isclose(1 - life_elastic / hoff_time, first_order, rtol=0.01)

# Surface tension lowers the driving stress by gamma/radius
gamma = 0.5                    # N/m
capillary = gamma * 1e-3 / (diameter0 / 2)      # N/mm over mm = MPa
life_surface = time_between(
    lambda s: norton(s - capillary * np.sqrt(s / stress0)), 0, strain_cut)

# Weight of the whole bar added to the force on its top section
density = 7400.0               # kg/m^3
weight_stress = density * constants.g * length0 * 1e-3 * 1e-6   # MPa
life_weight = time_between(
    lambda s: norton(s * (1 + weight_stress / stress0)), 0, strain_cut)


def change(life):
    return 100 * (life / hoff_time - 1)


print("INPUTS (rough values for tin-silver-copper solder)")
print(f"Norton exponent n = {n_solder:.0f}")
print(f"Norton coefficient A = {coefficient:.1e} MPa^-6 s^-1")
print(f"initial stress = {stress0:.1f} MPa")
print(f"diameter = {diameter0:.1f} mm, length = {length0:.1f} mm")
print(f"temperature = {temperature:.0f} K")
print("RESULTS")
print(f"initial section = {area0:.4f} mm^2")
print(f"constant force = {force0:.3f} N")
print(f"initial creep rate = {rate0:.3e} s^-1")
print(f"Hoff time = {hoff_time / HOUR:.2f} h = {hoff_time:.4e} s")
print("HISTORY (simulated)")
for f, a, L, s, r in zip(fractions, areas, lengths, stresses, rates):
    print(f"t/t_H={f:.3f}: t={f * hoff_time / HOUR:.2f} h, "
          f"a/a0={a / area0:.4f}, L/L0={L / length0:.4f}, "
          f"stress={s:.2f} MPa, rate={r:.3e} s^-1")
print("CONSTANT TRUE STRESS INSTEAD OF CONSTANT FORCE")
print(f"a/a0 at t_H = {areas_cs[1]:.4f}, at 3 t_H = {areas_cs[2]:.4f}")
print("NEGLECTED EFFECTS (life, change against Hoff time)")
print(f"neck thinner by {100 * thinning:.0f} % in diameter: "
      f"area ratio f = {area_ratio:.4f}")
print(f"  life = {life_thin / HOUR:.2f} h, {change(life_thin):+.1f} %")
print(f"  stretch of main body at collapse = {body_stretch:.3f}")
print(f"{warmer:.0f} K warmer, activation energy {activation:.1f} eV: "
      f"{life_warm / HOUR:.2f} h, {change(life_warm):+.1f} %")
print(f"load higher by {100 * overload:.0f} %: "
      f"{life_load / HOUR:.2f} h, {change(life_load):+.1f} %")
print(f"primary strain {primary_strain:.2f} at start: "
      f"{life_primary / HOUR:.2f} h, {change(life_primary):+.1f} %")
print(f"fracture at true strain {fracture_strain:.1f}: "
      f"{time_fracture / HOUR:.2f} h, {change(time_fracture):+.1f} %")
print(f"sinh law, alpha = {alpha:.2f} MPa^-1: "
      f"{life_sinh / HOUR:.2f} h, {change(life_sinh):+.2f} %")
print(f"elasticity, E = {young / 1e3:.0f} GPa: "
      f"{change(life_elastic):+.3f} %")
print(f"  first-order elastic formula: {-100 * first_order:+.3f} %")
print(f"surface tension {gamma:.1f} N/m, gamma/radius = "
      f"{capillary:.1e} MPa: {change(life_surface):+.3f} %")
print(f"self-weight, density {density:.0f} kg/m^3, stress "
      f"{weight_stress:.1e} MPa: {change(life_weight):+.3f} %")
print("verified")
```

Output:

```
INPUTS (rough values for tin-silver-copper solder)
Norton exponent n = 6
Norton coefficient A = 1.0e-12 MPa^-6 s^-1
initial stress = 10.0 MPa
diameter = 1.0 mm, length = 10.0 mm
temperature = 373 K
RESULTS
initial section = 0.7854 mm^2
constant force = 7.854 N
initial creep rate = 1.000e-06 s^-1
Hoff time = 46.30 h = 1.6667e+05 s
HISTORY (simulated)
t/t_H=0.100: t=4.63 h, a/a0=0.9826, L/L0=1.0177, stress=10.18 MPa, rate=1.111e-06 s^-1
t/t_H=0.500: t=23.15 h, a/a0=0.8909, L/L0=1.1225, stress=11.22 MPa, rate=2.000e-06 s^-1
t/t_H=0.900: t=41.67 h, a/a0=0.6813, L/L0=1.4678, stress=14.68 MPa, rate=1.000e-05 s^-1
t/t_H=0.990: t=45.83 h, a/a0=0.4642, L/L0=2.1544, stress=21.54 MPa, rate=1.000e-04 s^-1
t/t_H=0.999: t=46.25 h, a/a0=0.3162, L/L0=3.1623, stress=31.62 MPa, rate=1.000e-03 s^-1
CONSTANT TRUE STRESS INSTEAD OF CONSTANT FORCE
a/a0 at t_H = 0.8465, at 3 t_H = 0.6065
NEGLECTED EFFECTS (life, change against Hoff time)
neck thinner by 2 % in diameter: area ratio f = 0.9604
  life = 36.33 h, -21.5 %
  stretch of main body at collapse = 1.292
5 K warmer, activation energy 0.6 eV: 36.17 h, -21.9 %
load higher by 10 %: 26.13 h, -43.6 %
primary strain 0.01 at start: 43.60 h, -5.8 %
fracture at true strain 0.3: 38.64 h, -16.5 %
sinh law, alpha = 0.02 MPa^-1: 45.41 h, -1.92 %
elasticity, E = 40 GPa: -0.180 %
  first-order elastic formula: -0.180 %
surface tension 0.5 N/m, gamma/radius = 1.0e-03 MPa: +0.055 %
self-weight, density 7400 kg/m^3, stress 7.3e-04 MPa: -0.044 %
verified
```
